\section*{Problem}

An electrically floating silicon wafer faces a hydrogen plasma. The plasma is a model system with an assumed electron temperature $kT_e=$ 3 eV and, also assumed, H$^+$ as its one ion species. The wafer is treated as an infinite plane that absorbs every electron and ion reaching it and emits none.

The standard floating potential rests on a full Maxwellian electron distribution at the sheath edge. An absorbing wall removes part of that distribution. The task is to find what this does to the floating potential.

\begin{itemize}
\item[(a)] Derive the standard result and mark where the full Maxwellian enters. [5 marks]
\item[(b)] Find the electron density and the wall flux when absorbed electrons do not return. [4 marks]
\item[(c)] Find the changed ion entry speed. [4 marks]
\item[(d)] Obtain the equation for the floating potential, the sign of the shift and its first-order value. [6 marks]
\item[(e)] Repeat the first-order result with the bulk plasma as the reference. [3 marks]
\item[(f)] Evaluate the shift for the wafer, and compare it with that for N$_2^+$ ions at the same $T_e$. [3 marks]
\end{itemize}

\section*{Conventions and premises}

The elementary charge is $e>0$, the electron mass is $m$, and the ion mass is $M$. Ions carry one positive charge. The potential $V$ is zero at the sheath edge and negative at the wall. The scaled potential drop is
\begin{equation}
\psi=-\frac{eV}{kT_e},\qquad \psi=0\ \mbox{at the edge},\qquad \psi=\eta\ \mbox{at the wall}.
\end{equation}
Thus a larger $\eta$ means a more negative wall. Velocities are counted positive towards the wall.

The sheath is steady, collisionless and free of ionization, and $\psi$ rises monotonically through it. Ions are cold and enter with a single speed $u_0$. At the edge the ion and electron densities both equal $n_s$, and the electric field vanishes on the length scale of the sheath. These premises hold in every part. The electron distribution is the one thing that changes after part (a).

\section*{Solution}

\subsection*{(a) The standard result and its assumption}

Ion energy conservation gives $Mu^2/2=Mu_0^2/2+kT_e\psi$, and continuity gives $n_iu=n_su_0$. Hence
\begin{equation}
n_i=n_s\left(1+\frac{2\psi}{b}\right)^{-1/2},\qquad b=\frac{Mu_0^2}{kT_e}.
\label{ions}
\end{equation}
The slope of the ion density at the edge is therefore $-n_s/b$. Poisson's equation in the scaled potential reads
\begin{equation}
\frac{d^2\psi}{dx^2}=\frac{e^2}{\varepsilon_0kT_e}\,(n_i-n_e).
\label{poisson}
\end{equation}
Near the edge its right-hand side is $C\psi$ to first order, where $C$ is proportional to the slope of $n_i-n_e$ at $\psi=0$. A negative $C$ gives an oscillating potential, which contradicts monotonic rise. The condition is thus $C\ge0$, and the ions are taken to enter at the smallest speed it permits.

\textbf{First use of the assumption.} A full Maxwellian obeys the Boltzmann relation $n_e=n_se^{-\psi}$, whose slope at the edge is $-n_s$. Then $C\ge0$ means $b\ge1$, and the smallest speed is the Bohm speed
\begin{equation}
u_B=\sqrt{\frac{kT_e}{M}}.
\end{equation}

\textbf{Second use of the assumption.} A full Maxwellian of density $n_s$ sends towards the wall the one-way flux $n_s\bar v/4$, with $\bar v=\sqrt{8kT_e/(\pi m)}$. The retarding potential passes the fraction $e^{-\eta}$, so the wall flux is
\begin{equation}
\Gamma_e=\frac{1}{4}n_s\bar v\,e^{-\eta}=n_s\sqrt{\frac{kT_e}{2\pi m}}\;e^{-\eta}.
\end{equation}
A floating wall draws no net current. Setting $\Gamma_e=n_su_B$ gives the standard drop $\eta_0$ and potential $V_0$:
\begin{equation}
\eta_0=\frac{1}{2}\ln\frac{M}{2\pi m},\qquad V_0=-\frac{kT_e}{2e}\ln\frac{M}{2\pi m}.
\label{standard}
\end{equation}

The assumption conflicts with the absorbing wall. A full Maxwellian at the edge contains electrons of every speed moving away from the wall. With no collisions in the sheath, such electrons must have been turned back by the potential. Electrons with enough energy to reach the wall are absorbed, so their places in the returning half are empty.

\subsection*{(b) Density and flux with an absorbing wall}

The electrons entering from the plasma are still taken as half of a Maxwellian. Let $N$ be the density which that Maxwellian would have if both halves were complete. It differs from $n_s$, and the difference matters below.

An electron turned back before the wall satisfies $mv^2/2+kT_e\psi<kT_e\eta$. At the position with potential $\psi$, the returning electrons therefore have speeds below
\begin{equation}
v_c(\psi)=\sqrt{\frac{2kT_e}{m}(\eta-\psi)}.
\end{equation}
The distribution function is constant along collisionless orbits, so
\begin{equation}
f=N\sqrt{\frac{m}{2\pi kT_e}}\;\exp\left(-\psi-\frac{mv^2}{2kT_e}\right)\quad\mbox{for } v>-v_c,
\end{equation}
and $f=0$ for $v<-v_c$. With $w=v\sqrt{m/(2kT_e)}$ the density becomes
\begin{equation}
n_e=\frac{Ne^{-\psi}}{\sqrt\pi}\int_{-\sqrt{\eta-\psi}}^{\infty}e^{-w^2}dw
=\frac{Ne^{-\psi}}{2}\left[1+\mathrm{erf}\sqrt{\eta-\psi}\,\right].
\label{density}
\end{equation}
At the edge this gives
\begin{equation}
n_s=ND,\qquad D=\frac{1+\mathrm{erf}\sqrt\eta}{2}=1-\frac{1}{2}\mathrm{erfc}\sqrt\eta .
\label{D}
\end{equation}
The fraction $1-D$ of the complete Maxwellian is missing. The net electron flux follows from the same distribution at the edge:
\begin{equation}
\Gamma_e=N\sqrt{\frac{2kT_e}{\pi m}}\int_{-\sqrt\eta}^{\infty}we^{-w^2}dw
=N\sqrt{\frac{kT_e}{2\pi m}}\;e^{-\eta}.
\label{flux}
\end{equation}
The flux formula of part (a) thus keeps its form, with $N=n_s/D$ in place of $n_s$. For a given edge density and a given wall potential, the wall receives more electrons than the standard formula states, because more of the edge density belongs to the incoming half.

\subsection*{(c) The ion entry speed}

Differentiating (\ref{density}) at $\psi=0$ produces two terms, one from the exponential and one from the moving cutoff:
\begin{equation}
-\left.\frac{dn_e}{d\psi}\right|_{0}=ND+\frac{Ne^{-\eta}}{2\sqrt{\pi\eta}}=n_s(1+\kappa),\qquad
\kappa=\frac{e^{-\eta}}{2D\sqrt{\pi\eta}} .
\label{kappa}
\end{equation}
The cutoff speed falls as $\psi$ grows, so the returning group loses members in addition to the Boltzmann factor. The electron density therefore drops faster than $e^{-\psi}$ near the edge.

The condition $C\ge0$ now reads $1+\kappa\ge1/b$. The smallest permitted entry speed is
\begin{equation}
u_0=\frac{u_B}{\sqrt{1+\kappa}} .
\label{speed}
\end{equation}
Slower ions suffice, since the ion density may fall more steeply while still staying above the electron density.

\subsection*{(d) The floating potential}

Zero net current requires $n_su_0=\Gamma_e$. With (\ref{D}), (\ref{flux}) and (\ref{speed}),
\begin{equation}
\frac{D}{\sqrt{1+\kappa}}\sqrt{\frac{kT_e}{M}}=\sqrt{\frac{kT_e}{2\pi m}}\;e^{-\eta}.
\end{equation}
The temperature cancels. Taking logarithms gives
\begin{equation}
\eta=\eta_0+F(\eta),\qquad F(\eta)=-\ln D+\frac{1}{2}\ln(1+\kappa).
\label{full}
\end{equation}

\textbf{Sign.} Since $D<1$ and $\kappa>0$, $F$ is positive. As $\eta$ grows, $D$ rises and $\kappa$ falls, so $F$ decreases and $\eta-F(\eta)$ increases strictly. This difference is below $\eta_0$ at $\eta=\eta_0$ and exceeds it at large $\eta$. Equation (\ref{full}) therefore has one root, and that root is larger than $\eta_0$. Dropping the assumption makes the wall more negative. Both effects act in this direction: the electron flux at fixed $n_s$ and $\eta$ is larger, and the ion flux is smaller.

\textbf{First order.} For any $q>0$,
\begin{equation}
\mathrm{erfc}\,q=\frac{2}{\sqrt\pi}\int_q^\infty e^{-w^2}dw<\frac{2}{\sqrt\pi}\int_q^\infty\frac{w}{q}e^{-w^2}dw=\frac{e^{-q^2}}{q\sqrt\pi}.
\label{bound}
\end{equation}
Both $1-D$ and $\kappa$ are thus at most of the order of $e^{-\eta}$ when $\eta$ is not small. The expansion parameter is $e^{-\eta_0}=\sqrt{2\pi m/M}$. To first order in it, $-\ln D$ becomes $\frac{1}{2}\mathrm{erfc}\sqrt\eta$, and $\frac{1}{2}\ln(1+\kappa)$ becomes $e^{-\eta}/(4\sqrt{\pi\eta})$. Replacing $\eta$ by $\eta_0$ inside $F$ changes $F$ in second order, because $\eta-\eta_0$ is itself equal to $F$. The first correction is
\begin{equation}
\delta_1=\frac{1}{2}\,\mathrm{erfc}\sqrt{\eta_0}+\frac{1}{4}\sqrt{\frac{2m}{M\eta_0}},
\label{first}
\end{equation}
where $e^{-\eta_0}/\sqrt\pi=\sqrt{2m/M}$ has been used. The floating potential relative to the sheath edge becomes
\begin{equation}
V_f\simeq-\frac{kT_e}{e}\left(\eta_0+\delta_1\right).
\end{equation}
The first term of $\delta_1$ comes from the flux prefactor and the second from the ion entry speed. An answer that retains $u_B$ finds the first term and misses the second.

The bound (\ref{bound}) also supplies a quick estimate from above:
\begin{equation}
\delta_1<\frac{3}{4}\sqrt{\frac{2m}{M\eta_0}} .
\label{upper}
\end{equation}

\subsection*{(e) Reference in the bulk plasma}

Here the ions are assumed to start from rest at the bulk potential and to fall to the sheath edge without collisions. The presheath drop, in units of $kT_e/e$, is then $Mu_0^2/(2kT_e)=y^2/2$ with $y=u_0/u_B$. In the standard result $y=1$, so the presheath adds $kT_e/(2e)$ to the magnitude of the wall potential.

With the absorbing wall, the flux balance gives $\eta=\eta_0-\ln D-\ln y$. The total drop from bulk to wall is
\begin{equation}
W=\eta+\frac{y^2}{2}=\eta_0-\ln D+\left(\frac{y^2}{2}-\ln y\right).
\label{total}
\end{equation}
The bracket has the derivative $y-1/y$, which vanishes at $y=1$. A first-order change of the entry speed therefore alters $W$ in second order. What remains is
\begin{equation}
W-\left(\eta_0+\frac{1}{2}\right)\simeq\frac{1}{2}\,\mathrm{erfc}\sqrt{\eta_0}.
\label{bulk}
\end{equation}
The second term of (\ref{first}) has disappeared: slower ions need a deeper sheath, but they have fallen through a shallower presheath by the same first-order amount. The correction thus depends on the reference point, and an answer must state which one it uses.

\subsection*{(f) Size of the correction}

For H$^+$ the ion mass is the proton mass. Equation (\ref{standard}) gives $\eta_0=$ 2.84 and $V_0=-$8.52 V relative to the sheath edge. The two terms of (\ref{first}) contribute 25.8 mV and 14.7 mV. Together they make the wafer more negative by
\begin{equation}
\frac{kT_e}{e}\,\delta_1=40.5\ \mathrm{mV},
\end{equation}
which is 0.475\,\% of the standard sheath drop. The estimate (\ref{upper}) gives an upper limit of 44.1 mV for this first-order shift.

The numerical root of (\ref{full}) is $\eta=$ 2.852, a shift of 40.0 mV. The first-order value differs from it by less than one twentieth. At this root, 0.85\,\% of the complete Maxwellian is missing at the edge. The ion entry speed is 16.87 km/s, compared with a Bohm speed of 16.95 km/s.

For N$_2^+$ the ion mass is taken as 28.0 amu. The same formulas give the following values.

\begin{center}
\begin{tabular}{lcccc}
Ion & $\eta_0$ & $-V_0$ (V) & First-order shift (mV) & Shift from root (mV)\\
\hline
H$^+$ & 2.84 & 8.52 & 40.5 & 40.0\\
N$_2^+$ & 4.50 & 13.5 & 6.26 & 6.25
\end{tabular}
\end{center}

Both shift columns list the amount by which the wall becomes more negative. The heavier ion has the smaller shift: its wall potential is more strongly retarding, so fewer electrons are absorbed and the returning half is more nearly complete.

With the bulk as reference, the standard wall potential for H$^+$ is $-$10.0 V. Equation (\ref{bulk}) makes it more negative by 25.8 mV. The full expression (\ref{total}), evaluated at the root, gives 25.6 mV.

Since $\delta_1$ depends on the mass ratio alone, every voltage in this part is proportional to $T_e$. The relative correction for a given ion is the same at any electron temperature for which the stated premises hold.